# Composition window without 60-degree misfit dislocations for GaInP on GaAs: test program

```python
"""
Result under test: a film of thickness h on a (001) substrate admits no
60-degree misfit dislocation in equilibrium while |x - x0| < dx, where
  dx    = a_s * eps_c / (a_InP - a_GaP)
  eps_c = b (1 - nu cos^2 alpha) [ln(h/b) + 1]
          / [8 pi (1 + nu) h cos lambda]
x: indium fraction; x0: matched fraction; a_s: substrate lattice parameter;
b: Burgers length; nu: Poisson ratio; alpha: angle of Burgers vector and line;
lambda: angle of Burgers vector and in-plane normal to the line.
Units inside the program: nm, GPa, K. Material inputs are rough values.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

a_gap, a_inp, a_sub = 0.5451, 0.5869, 0.5653
thickness = 1000.0
c11, c12, c44 = 120.0, 60.0, 58.0
gaas_constants = (119.0, 54.0, 59.0)
expansion_sub, expansion_film, temperature_rise = 6.0e-6, 5.0e-6, 600.0
friction = 0.010
lattice_error = 1.0e-4

burgers = a_sub / np.sqrt(2)
nu = c12 / (c11 + c12)
shear = (c11 - c12) / 2
cos_alpha = cos_lambda = 0.5
slope = a_inp - a_gap
x_match = (a_sub - a_gap) / slope


def critical_strain(h, beta=np.e):
    """Closed isotropic formula; beta = e gives ln(h/b) + 1."""
    return (burgers * (1 - nu * cos_alpha**2) * np.log(beta * h / burgers)
            / (8 * np.pi * (1 + nu) * h * cos_lambda))


def critical_thickness(strain):
    return brentq(lambda h: critical_strain(h) - abs(strain), burgers, 1e7)


def coherent_strain(x):
    return a_sub / (a_gap + x * slope) - 1


def cubic_stiffness(s11, s12, s44):
    d = np.eye(3)
    tensor = s12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += s44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        tensor[i, i, i, i] += s11 - s12 - 2 * s44
    return tensor


def line_factor(stiffness, line, direction, mesh=64):
    """K in energy per length K b^2/(4 pi) ln(R/r), by angular averaging."""
    t = np.array(line, float) / np.linalg.norm(line)
    v = np.array(direction, float) / np.linalg.norm(direction)
    trial = np.eye(3)[np.argmin(abs(t))]
    p = np.cross(t, trial)
    p /= np.linalg.norm(p)
    q = np.cross(t, p)
    total = np.zeros((3, 3))
    for angle in np.arange(mesh) * np.pi / mesh:
        m = np.cos(angle) * p + np.sin(angle) * q
        n = -np.sin(angle) * p + np.cos(angle) * q
        mm = np.einsum('i,ijkl,l->jk', m, stiffness, m)
        mn = np.einsum('i,ijkl,l->jk', m, stiffness, n)
        nn = np.einsum('i,ijkl,l->jk', n, stiffness, n)
        total += mm - mn @ np.linalg.solve(nn, mn.T)
    return v @ (total / mesh) @ v


def relaxed_strain(stiffness, in_plane):
    """Add the normal strain that makes the film surface stress free."""
    strain = np.zeros((3, 3))
    strain[:2, :2] = in_plane
    normal_stress = np.einsum('kl,kl->', stiffness[2, 2], strain)
    strain[2, 2] = -normal_stress / stiffness[2, 2, 2, 2]
    return strain


def film_energy_density(stiffness, in_plane):
    e = relaxed_strain(stiffness, in_plane)
    return 0.5 * np.einsum('ij,ijkl,kl->', e, stiffness, e)


def energy_per_line(x, stiffness, factor, beta=np.e):
    """Strain relief plus line energy per line length; no surface step."""
    strain = coherent_strain(x)
    relief = 1e-9
    normal = np.array([1.0, 1.0]) / np.sqrt(2)
    before = strain * np.eye(2)
    after = before - np.sign(strain) * relief * np.outer(normal, normal)
    density = relief / (burgers / 2)
    gain = thickness * (film_energy_density(stiffness, after)
                        - film_energy_density(stiffness, before))
    cost = factor * burgers**2 / (4 * np.pi)
    return gain / density + cost * np.log(beta * thickness / burgers)


def window_edges(stiffness, factor, beta=np.e):
    def change(x):
        return energy_per_line(x, stiffness, factor, beta)
    low = brentq(change, x_match - 0.03, x_match - 1e-5, xtol=1e-12)
    high = brentq(change, x_match + 1e-5, x_match + 0.03, xtol=1e-12)
    return low, high


def surface_attraction(vector, depth):
    """Force to a free surface, from point loads cancelling its tractions."""
    bx, by, bz = vector
    turn = np.array([[0.0, -1.0], [1.0, 0.0]])

    def edge_field(x, y, b):
        scale = shear * b / (2 * np.pi * (1 - nu) * (x*x + y*y)**2)
        sxx = -y * (3*x*x + y*y)
        syy = y * (x*x - y*y)
        sxy = x * (x*x - y*y)
        return scale * np.array([[sxx, sxy], [sxy, syy]])

    def integrand(s):
        bulk = edge_field(s, depth, bx)
        xr, yr = turn.T @ np.array([s, depth])
        bulk = bulk + turn @ edge_field(xr, yr, by) @ turn.T
        load = -bulk[:, 1]
        r = np.hypot(s, depth)
        unit = np.array([-s, -depth]) / r
        image = -2 * (load @ unit) / (np.pi * r) * np.outer(unit, unit)
        load_z = -shear * bz * s / (2 * np.pi * r * r)
        image_xz = -load_z / (np.pi * r) * unit[0]
        return -(image[0, 0] * bx + image[0, 1] * by + image_xz * bz)

    return quad(integrand, -np.inf, np.inf, epsabs=1e-11, epsrel=1e-9)[0]


isotropic = cubic_stiffness(c11, c12, shear)
cubic = cubic_stiffness(c11, c12, c44)
gaas = cubic_stiffness(*gaas_constants)
line = [1, -1, 0]
slip = [1, 0, -1]

# Line energy for screw, 60-degree and edge character.
for vector in ([1, -1, 0], slip, [1, 1, 0], [0, 0, 1]):
    cosine = np.dot(vector, line) / (np.linalg.norm(vector) * np.sqrt(2))
    expected = shear * (1 - nu * cosine**2) / (1 - nu)
    assert np.isclose(line_factor(isotropic, line, vector), expected,
                      rtol=1e-10)

# Surface attraction fixes the coefficient of ln h.
k_iso = line_factor(isotropic, line, slip)
mixed = burgers * np.array([0.5, 1 / np.sqrt(2), 0.5])
for depth in (1.0, 3.0):
    expected = k_iso * burgers**2 / (4 * np.pi * depth)
    assert np.isclose(surface_attraction(mixed, depth), expected, rtol=1e-6)

# Biaxial stress and work on every inclined slip system.
modulus = c11 + c12 - 2 * c12**2 / c11
assert np.isclose(modulus, 2 * shear * (1 + nu) / (1 - nu))
eps_limit = critical_strain(thickness)
systems = 0
for stiffness in (isotropic, cubic):
    strain = relaxed_strain(stiffness, eps_limit * np.eye(2))
    stress = np.einsum('ijkl,kl->ij', stiffness, strain)
    assert np.allclose(stress, np.diag([1, 1, 0]) * modulus * eps_limit)
    for sx in (1, -1):
        for sy in (1, -1):
            plane = np.array([sx, sy, 1.0]) / np.sqrt(3)
            sine = np.sqrt(1 - plane[2]**2)
            trace = np.cross(plane, [0, 0, 1])
            trace /= np.linalg.norm(trace)
            for v in ([sx, 0, -1], [0, sy, -1]):
                b_vec = a_sub / 2 * np.array(v, float)
                assert abs(plane @ b_vec) < 1e-12
                assert np.isclose(abs(trace @ b_vec) / burgers, cos_alpha)
                resolved = abs(plane @ stress @ b_vec) / burgers
                work = resolved * burgers * thickness / sine
                expected = modulus * eps_limit * thickness * burgers / 2
                assert np.isclose(work, expected)
                assert np.isclose(resolved, modulus * eps_limit / np.sqrt(6))
                systems += 1
            flat = a_sub / 2 * np.array([sx, -sy, 0.0])
            assert abs(plane @ stress @ flat) < 1e-12
assert systems == 16

# Energy-change roots against the closed composition formula.
dx = a_sub * eps_limit / slope
low, high = window_edges(isotropic, k_iso)
assert np.isclose(x_match - low, dx, rtol=1e-3)
assert np.isclose(high - x_match, dx, rtol=1e-3)
assert energy_per_line(x_match + 0.95 * dx, isotropic, k_iso) > 0
assert energy_per_line(x_match + 1.05 * dx, isotropic, k_iso) < 0
grid = np.geomspace(1.01 * burgers, 1e5, 500)
assert np.all(np.diff(critical_strain(grid)) < 0)

# Cubic elasticity, with angular-mesh convergence.
k_cubic = line_factor(cubic, line, slip)
k_coarse = line_factor(cubic, line, slip, mesh=32)
k_gaas = line_factor(gaas, line, slip)
dx_cubic = window_edges(cubic, k_cubic)[1] - x_match
dx_coarse = window_edges(cubic, k_coarse)[1] - x_match
dx_gaas = window_edges(cubic, k_gaas)[1] - x_match
assert abs(dx_cubic - dx_coarse) < 1e-6

# Range from the core constant and elastic anisotropy.
dx_small = window_edges(isotropic, k_iso, beta=1.0)[1] - x_match
dx_core8 = window_edges(isotropic, k_iso, beta=8.0)[1] - x_match
dx_large = window_edges(cubic, k_cubic, beta=8.0)[1] - x_match
assert 0.002 < dx_small < dx < dx_large < 0.0045
assert round(dx, 3) == 0.003

# Neglected effects for the same film.
friction_strain = friction * np.sqrt(6) / modulus
dx_friction = a_sub * (eps_limit + friction_strain) / slope
hot_sub = a_sub * (1 + expansion_sub * temperature_rise)
hot_scale = 1 + expansion_film * temperature_rise
x_hot = (hot_sub / hot_scale - a_gap) / slope
thermal_shift = x_hot - x_match
thermal_strain = hot_sub / (a_sub * hot_scale) - 1
assert thermal_shift > 2 * dx
x_error = (a_sub + lattice_error - a_gap) / slope - x_match

print(f"GaP lattice parameter: {a_gap:.4f} nm")
print(f"InP lattice parameter: {a_inp:.4f} nm")
print(f"GaAs lattice parameter: {a_sub:.4f} nm")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Film C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Isotropic shear modulus: {shear:.1f} GPa")
print(f"Poisson ratio: {nu:.4f}")
print(f"Burgers length: {burgers:.4f} nm")
print(f"Matched indium fraction x0: {x_match:.4f}")
print(f"Vegard slope / a_s: {slope / a_sub:.5f} per unit x")
print(f"ln(h/b) + 1: {np.log(thickness / burgers) + 1:.4f}")
print(f"Critical strain: {eps_limit:.4e}")
print(f"Composition half-width, formula: {dx:.5f}")
print(f"Lower edge, energy root: {low:.5f}")
print(f"Upper edge, energy root: {high:.5f}")
print(f"Biaxial modulus: {modulus:.1f} GPa")
print(f"Biaxial stress at limit: {1000 * modulus * eps_limit:.2f} MPa")
resolved_limit = 1000 * modulus * eps_limit / np.sqrt(6)
print(f"Resolved shear stress at limit: {resolved_limit:.2f} MPa")
for offset in (0.001, 0.002, 0.003, 0.005, 0.010):
    h_c = critical_thickness(coherent_strain(x_match + offset))
    print(f"Critical thickness at x-x0 = {offset:.3f}: {h_c:.0f} nm")
print(f"Line factor K, isotropic: {k_iso:.2f} GPa")
print(f"Line factor K, cubic film: {k_cubic:.2f} GPa")
print(f"GaAs C11, C12, C44: {', '.join(f'{c:.0f}' for c in gaas_constants)} GPa")
print(f"Line factor K, cubic GaAs: {k_gaas:.2f} GPa")
print(f"Half-width, cubic film: {dx_cubic:.5f}")
print(f"Half-width, GaAs line factor: {dx_gaas:.5f}")
print(f"Half-width shift, mesh 32 to 64: {abs(dx_cubic-dx_coarse):.1e}")
print(f"Half-width, isotropic, core beta=1: {dx_small:.5f}")
print(f"Half-width, isotropic, core beta=8: {dx_core8:.5f}")
print(f"Half-width, cubic, core beta=8: {dx_large:.5f}")
print(f"Test lattice friction: {1000 * friction:.0f} MPa")
print(f"Half-width, isotropic, with friction: {dx_friction:.5f}")
print(f"Substrate lattice error: {lattice_error:.4f} nm")
print(f"Shift of x0 from that error: {x_error:.5f}")
print(f"GaAs expansion coefficient: {expansion_sub:.1e} per K")
print(f"Film expansion coefficient: {expansion_film:.1e} per K")
print(f"Temperature rise to growth: {temperature_rise:.0f} K")
print(f"Thermal misfit strain: {thermal_strain:.3e}")
print(f"Thermal shift of x0: {thermal_shift:.5f}")
print(f"Matched fraction at growth: {x_hot:.4f}")
h_hot = critical_thickness(thermal_strain)
print(f"Growth limit if matched when cold, isotropic: {h_hot:.0f} nm")
limit_expansion = eps_limit / temperature_rise
print(f"Expansion gap using one isotropic half-width: {limit_expansion:.2e} per K")
print("all assertions hold")
```

Running it gives:

```
GaP lattice parameter: 0.5451 nm
InP lattice parameter: 0.5869 nm
GaAs lattice parameter: 0.5653 nm
Film thickness: 1000 nm
Film C11, C12, C44: 120, 60, 58 GPa
Isotropic shear modulus: 30.0 GPa
Poisson ratio: 0.3333
Burgers length: 0.3997 nm
Matched indium fraction x0: 0.4833
Vegard slope / a_s: 0.07394 per unit x
ln(h/b) + 1: 8.8247
Critical strain: 1.9299e-04
Composition half-width, formula: 0.00261
Lower edge, energy root: 0.48064
Upper edge, energy root: 0.48586
Biaxial modulus: 120.0 GPa
Biaxial stress at limit: 23.16 MPa
Resolved shear stress at limit: 9.45 MPa
Critical thickness at x-x0 = 0.001: 2928 nm
Critical thickness at x-x0 = 0.002: 1349 nm
Critical thickness at x-x0 = 0.003: 855 nm
Critical thickness at x-x0 = 0.005: 479 nm
Critical thickness at x-x0 = 0.010: 216 nm
Line factor K, isotropic: 41.25 GPa
Line factor K, cubic film: 56.22 GPa
GaAs C11, C12, C44: 119, 54, 59 GPa
Line factor K, cubic GaAs: 57.33 GPa
Half-width, cubic film: 0.00356
Half-width, GaAs line factor: 0.00363
Half-width shift, mesh 32 to 64: 0.0e+00
Half-width, isotropic, core beta=1: 0.00231
Half-width, isotropic, core beta=8: 0.00293
Half-width, cubic, core beta=8: 0.00399
Test lattice friction: 10 MPa
Half-width, isotropic, with friction: 0.00537
Substrate lattice error: 0.0001 nm
Shift of x0 from that error: 0.00239
GaAs expansion coefficient: 6.0e-06 per K
Film expansion coefficient: 5.0e-06 per K
Temperature rise to growth: 600 K
Thermal misfit strain: 5.982e-04
Thermal shift of x0: 0.00809
Matched fraction at growth: 0.4913
Growth limit if matched when cold, isotropic: 275 nm
Expansion gap using one isotropic half-width: 3.22e-07 per K
all assertions hold
```
